\section*{Why Matthiessen's rule overestimates mobility when relaxation times depend differently on energy}

\section{What scaling fixes and what it leaves open}

Consider electrons in a semiconductor inversion layer, scattered by phonons with an energy-independent relaxation time $\tau_{\rm ph}$ and by charged centres with a relaxation time $\tau_C(E)$ proportional to the kinetic energy $E$. The electron gas is dilute, so its energy distribution is set by $kT$. The mobility $\mu$ can then depend on the charge $e$, the effective mass $m$, the thermal energy $kT$ and the two times $\tau_{\rm ph}$ and $\tau_C(kT)$. Count charge as a dimension of its own, independent of mass, length and time. Mobility has the dimension of charge times time divided by mass. The energy $kT$ contains a squared length, and no other quantity in the list can cancel it, so $kT$ enters only through $\tau_C(kT)$. Hence
\begin{equation}
\mu=\frac{e\tau_{\rm ph}}{m}\,F(a),\qquad a=\frac{\tau_{\rm ph}}{\tau_C(kT)} .
\label{scaling}
\end{equation}
Multiplying both scattering rates by a common factor leaves $a$ unchanged and divides $\mu$ by that factor, as it should.

Matthiessen's rule, $1/\mu=1/\mu_{\rm ph}+1/\mu_C$, has this form, but so do infinitely many other expressions. Scaling does not select the rule. One might argue for it that scattering rates add, so inverse mobilities must add. The premise holds at each energy. The conclusion does not follow, because a mobility contains an average over energies. The function $F$ has to be calculated.

\section{Mobility and the addition of rates}

Hartree atomic units are used from here on, with $e=\hbar=1$. The electrons occupy one isotropic parabolic subband, $E=k^2/2m$, in two dimensions. The field is weak and uniform, the channel is much longer than the mean free path, and scattering is elastic.

Let a force $\mathcal F$ act along $x$, and write the distribution as $f+f_1$, with $f$ the equilibrium function and $f_1$ linear in $\mathcal F$. Let $W_{\mathbf k\mathbf k'}$ be the transition rate, symmetric in its indices. The Pauli factors cancel, since $f_{\mathbf k}(1-f_{\mathbf k'})-f_{\mathbf k'}(1-f_{\mathbf k})=f_{\mathbf k}-f_{\mathbf k'}$, and the steady-state Boltzmann equation is
\begin{equation}
\mathcal F v_x\frac{df}{dE}=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[f_1(\mathbf k)-f_1(\mathbf k')] .
\end{equation}
The left side varies as $\cos\varphi$, where $\varphi$ is the direction of $\mathbf k$, so try $f_1\propto\cos\varphi$. For a scattering angle $\theta$ the bracket contains $\cos\varphi-\cos(\varphi+\theta)=\cos\varphi(1-\cos\theta)+\sin\varphi\sin\theta$. The last term sums to zero because $W$ is even in $\theta$. The right side is therefore $-f_1/\tau$, with
\begin{equation}
\frac1{\tau(E)}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta),\qquad
f_1=\mathcal F v_x\tau\left(-\frac{df}{dE}\right).
\label{tau}
\end{equation}
If the mechanisms act independently, their transition rates add, $W=\sum_iW_i$, and so
\begin{equation}
\frac1{\tau(E)}=\sum_i\frac1{\tau_i(E)}\quad\text{at each } E .
\label{add}
\end{equation}

The mobility is the mean velocity divided by $\mathcal F$. The angular average of $v_x^2$ is $v^2/2=E/m$, and the two-dimensional density of states is constant and cancels:
\begin{equation}
\mu=\frac{\int_0^\infty (E/m)\,\tau\,(-f')\,dE}{\int_0^\infty f\,dE}
=\frac1m\,\frac{\int_0^\infty E\,\tau\,(-f')\,dE}{\int_0^\infty E\,(-f')\,dE}
\equiv\frac{\langle\tau\rangle}{m}.
\label{mu}
\end{equation}
The denominator was integrated by parts; the boundary term $Ef$ vanishes at both ends. In the dilute limit $f\propto e^{-E/kT}$, and with $x=E/kT$ the normalized weight is $x\,e^{-x}$.

\section{The two relaxation times}

For the charged centres take a very thin electron sheet with unit charges at random positions in its plane, at density $n_i$ per area, in a medium of mean dielectric constant $\kappa$. Screening by the electrons is left out. The potential energy $\pm1/(\kappa r)$ has the two-dimensional Fourier transform $\pm2\pi/(\kappa q)$. Random positions remove the interference between centres on average, so the golden rule gives
\begin{equation}
\frac1{\tau_C}=2\pi n_i\int\frac{d^2k'}{(2\pi)^2}\left(\frac{2\pi}{\kappa q}\right)^2(1-\cos\theta)\,\delta(E-E').
\end{equation}
The radial integral is $\int k'dk'\,\delta(E-E')=m$. On the energy shell $q^2=4k^2\sin^2(\theta/2)$, while $1-\cos\theta=2\sin^2(\theta/2)$. The sines cancel, and with them the forward divergence:
\begin{equation}
\frac1{\tau_C}=\frac{n_im}{2\pi}\int_0^{2\pi}\frac{4\pi^2}{\kappa^2}\,\frac{2}{4k^2}\,d\theta
=\frac{2\pi^2n_im}{\kappa^2k^2}=\frac{\pi^2n_i}{\kappa^2E}.
\label{coul}
\end{equation}
Fast electrons are deflected less, and in the Born approximation used here $\tau_C\propto E$.

For acoustic phonons with energies far below $kT$, the squared deformation coupling is proportional to $q^2/\omega_q$ and the phonon occupation to $kT/\omega_q$. With $\omega_q\propto q$ their product is a constant $C$. The same integral then gives $1/\tau_{\rm ph}=2\pi C\,m\,(2\pi)/(2\pi)^2=mC$, independent of energy because the density of states is.

\section{The counter-example}

With $\tau_C=\tau_{\rm ph}x/a$, equation (\ref{add}) gives
\begin{equation}
\tau=\tau_{\rm ph}\,\frac{x/a}{1+x/a}=\tau_{\rm ph}\,\frac{x}{x+a}.
\end{equation}
The function in (\ref{scaling}) is the average of $x/(x+a)$. Dividing out the polynomial, $x^2/(x+a)=x-a+a^2/(x+a)$, and substituting $t=x+a$ in the last term,
\begin{equation}
F(a)=\int_0^\infty\frac{x^2e^{-x}}{x+a}\,dx=1-a+a^2e^aE_1(a),\qquad E_1(a)=\int_a^\infty\frac{e^{-t}}t\,dt .
\label{F}
\end{equation}
Taken separately, the mechanisms give $\mu_{\rm ph}=\tau_{\rm ph}/m$ and, since $\langle x\rangle=\int x^2e^{-x}dx=2$, $\mu_C=2\tau_C(kT)/m=2\mu_{\rm ph}/a$. Matthiessen's rule therefore predicts
\begin{equation}
F_M(a)=\frac1{1+a/2}=\frac2{2+a},
\end{equation}
which is a different function.

Take round model parameters: $m=0.2$, $\kappa=8$, $kT=0.001$ hartree (316 K), $\tau_{\rm ph}=4000$ and $n_i=3\times10^{-6}$ per square bohr. Then
\begin{equation}
\tau_C(kT)=\frac{64\times0.001}{\pi^2\times3\times10^{-6}}=2161.5,\qquad
a=\frac{4000}{2161.5}=1.851 .
\end{equation}
The separate mobilities are $\mu_{\rm ph}=4000/0.2=20000$ and $\mu_C=2\times2161.5/0.2=21615$. The rule gives $\mu_M=20000\times2/3.8506=10388$, or 442 cm$^2$/(V\,s). Equation (\ref{F}) gives $\mu=9247$, or 393 cm$^2$/(V\,s). The rule is too high by 12.3\% of the true mobility of this model.

This result can be checked without assuming a relaxation time. Solving the Boltzmann equation as a matrix problem on 240 directions, with golden-rule transition rates, gives 9265 for both mechanisms together. Combining the separate solutions by the rule gives 10409. The small excess over the analytic values has a known source. By (\ref{coul}) each direction contributes equally to the Coulomb rate, and the grid omits the forward one, which lowers that rate by one part in 240.

The Born approximation behind (\ref{coul}) requires $\pi\eta\ll1$, where $\eta=1/(\kappa v)$. At $E=2kT$ the speed is $v=\sqrt{0.004/0.2}=0.14$ and $\eta\approx0.9$, so the condition is not met. The exact rate for an unscreened charge in two dimensions is the Born rate times $\tanh(\pi\eta)/(\pi\eta)$. For slow electrons this gives $\tau_C\propto\sqrt E$ instead of $E$, and with the parameters above the rule's overestimate falls to about 3\%. Both the size and the energy dependence of the Coulomb rate are therefore model inputs here, and the 12.3\% is not a prediction for a device. With the Born rate, the electrons below about $0.55\,kT$ also have a mean free path shorter than $1/k$, where the Boltzmann equation itself is doubtful. They carry only a few per cent of the mobility, but they supply nearly 30\% of the deficit $\mu_M-\mu$ in the form (\ref{deficit}) derived below, and leaving them out of the average would lower the 12.3\% to about 9\%. The comparison between the rule and the average uses the same rate on both sides.

\subsection*{Where the rule goes wrong}

The fraction of the total rate due to charged centres is $\tau/\tau_C=a/(x+a)$. It is 0.79 at $E=0.5\,kT$, 0.48 at $2kT$ and 0.24 at $6kT$. Slow electrons are limited mainly by the charges, fast ones by phonons. The rule replaces this varying share by the constant $\mu_M/\mu_C=0.48$. The agreement at $2kT$ follows from the linearity of $\tau_C$: its average equals its value at the mean $x=2$.

\subsection*{Weak and strong Coulomb scattering}

For small $a$ the last term of (\ref{F}) is of order $a^2\ln(1/a)$, so
\begin{equation}
F\simeq1-a,\qquad F_M\simeq1-\frac a2 .
\end{equation}
The rule's relative error, about $a/2$, vanishes with $a$, yet the rule captures only half of the reduction caused by a few charges. The charges act most strongly on slow electrons, whereas $\langle\tau_C\rangle$ is dominated by faster ones.

For large $a$, repeated integration by parts gives $e^aE_1(a)\simeq1/a-1/a^2+2/a^3-6/a^4$, and therefore
\begin{equation}
F\simeq\frac2a-\frac6{a^2},\qquad F_M\simeq\frac2a-\frac4{a^2}.
\end{equation}
The relative error is now about $(2/a^2)/(2/a)=1/a$, which also vanishes. The error is largest when both mechanisms matter. Numerically, the maximum for this pair is 12.4\%, at $a=1.64$, close to the example.

\subsection*{Extracting one mobility from a total}

The error grows when the rule is used backwards. Suppose $\mu$ and $\mu_{\rm ph}$ are known and the Coulomb mobility is obtained by subtraction:
\begin{equation}
\mu_C^{\rm app}=\left(\frac1{\mu}-\frac1{\mu_{\rm ph}}\right)^{-1}
=\frac{9247\times20000}{20000-9247}\approx17200 .
\end{equation}
The true value is 21615, so the apparent one is 20\% too low. For small $a$ the discrepancy is larger still: $1/\mu-1/\mu_{\rm ph}\simeq a/\mu_{\rm ph}$, while $1/\mu_C=a/(2\mu_{\rm ph})$, so the apparent Coulomb mobility tends to half the true one. A total mobility that obeys the rule closely does not guarantee that the weaker mechanism can be recovered by subtraction.

\section{The general statement}

Let any number of mechanisms have positive relaxation times $\tau_i(E)$ whose rates add as in (\ref{add}). Let $\langle\cdots\rangle$ be an average with one normalized, non-negative weight, the same for all mechanisms, and let all $\langle\tau_i\rangle$ be finite. Define
\begin{equation}
\mu=\frac{\langle\tau\rangle}m,\qquad \mu_i=\frac{\langle\tau_i\rangle}m,\qquad \frac1{\mu_M}=\sum_i\frac1{\mu_i}.
\end{equation}
Then $\mu\le\mu_M$. Equality holds if and only if the ratios $\tau_i/\tau_j$ are constant over the energies that carry weight. Otherwise Matthiessen's rule overestimates the mobility.

\subsection*{Proof}

Let $p_i(E)=\tau/\tau_i$ be the true share of mechanism $i$ in the rate, and $w_i=\mu_M/\mu_i$ the constant share implied by the rule. Each set sums to one, by (\ref{add}) and by the definition of $\mu_M$. Since $\tau_ip_i=\tau$,
\begin{align}
\sum_i\tau_i(w_i-p_i)^2
&=\sum_i w_i^2\tau_i-2\tau\sum_iw_i+\tau\sum_ip_i\nonumber\\
&=\sum_iw_i^2\tau_i-\tau .
\label{square}
\end{align}
The $w_i$ do not depend on energy, so averaging the first term on the right gives
\begin{equation}
\sum_iw_i^2\langle\tau_i\rangle=\sum_i\frac{\mu_M^2}{\mu_i^2}\,m\mu_i=m\mu_M^2\sum_i\frac1{\mu_i}=m\mu_M .
\end{equation}
The average of (\ref{square}), divided by $m$, is therefore
\begin{equation}
\mu_M-\mu=\frac1m\Big\langle\sum_i\tau_i\,(w_i-p_i)^2\Big\rangle\ \ge\ 0 .
\label{deficit}
\end{equation}
The right side vanishes only if $p_i(E)=w_i$ wherever there is weight. Then $\tau_i/\tau_j=p_j/p_i=w_j/w_i$ is constant. Conversely, if $\tau_i=c_i\,t(E)$ with constants $c_i$, then $p_i=c_i^{-1}/\sum_jc_j^{-1}$. The rule gives the same share, because $\mu_i\propto c_i$, and the deficit is zero. This completes the proof.

Energy dependence by itself thus does no harm: two mechanisms that both follow $E^{3/2}$ obey the rule exactly. What matters is that the balance between mechanisms shifts with energy.

In the example there are two mechanisms, so $w_{\rm ph}-p_{\rm ph}=-(w_C-p_C)$ and the sum in (\ref{deficit}) is $(\tau_{\rm ph}+\tau_C)(w_C-p_C)^2$. At $E=0.5\,kT$ it is $5081\times(0.481-0.787)^2\approx480$, at $2kT$ it is zero, and at $6kT$ it is $16969\times(0.481-0.236)^2\approx1020$. Both slow and fast electrons contribute to the deficit. The full average divided by $m$ is 1141, equal to $10388-9247$.

\section{The degenerate limit}

In a degenerate gas $-f'$ is concentrated near the Fermi level. Let $E_F\gg kT$ be the chemical potential measured from the subband edge, and let $\tau_1\propto E^{s_1}$ and $\tau_2\propto E^{s_2}$. From $p_1/p_2=\tau_2/\tau_1$ and $p_2=1-p_1$,
\begin{equation}
\frac{d}{dE}\ln\frac{p_1}{1-p_1}=\frac1{p_1p_2}\frac{dp_1}{dE}=\frac{s_2-s_1}E .
\end{equation}
The constant share $w_1$ differs from $p_1(E_F)$ only at order $(kT/E_F)^2$. To leading order, then, $w_1-p_1(E)\simeq-p_1'(E_F)(E-E_F)$, and (\ref{deficit}) becomes
\begin{equation}
m(\mu_M-\mu)\simeq(\tau_1+\tau_2)\,p_1^2p_2^2\,\frac{(s_1-s_2)^2}{E_F^2}\,\langle(E-E_F)^2\rangle .
\end{equation}
With $y=(E-E_F)/kT$, the mean square of $y$ is, to leading order,
\begin{equation}
2\int_0^\infty y^2\left(-\frac{d}{dy}\frac1{e^y+1}\right)dy=4\int_0^\infty\frac{y\,dy}{e^y+1}
=4\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}3 .
\end{equation}
Finally $m\mu\simeq\tau=(\tau_1+\tau_2)p_1p_2$, so
\begin{equation}
\frac{\mu_M-\mu}{\mu}\simeq p_1p_2\,(s_1-s_2)^2\,\frac{\pi^2}3\left(\frac{kT}{E_F}\right)^2 ,
\label{deg}
\end{equation}
with the shares taken at $E_F$. When one energy carries all the weight, averaging and inverting commute and, for the isotropic band assumed here, the rule becomes exact.

The following values are for the phonon--Coulomb pair, with the charge density adjusted at each chemical potential so that the two separate mobilities stay equal. This isolates the effect of degeneracy.
\begin{center}
\begin{tabular}{cc}
Chemical potential$/kT$ & Overestimate, \% of true $\mu$\\
$-5$ & 12.25\\
0 & 9.61\\
5 & 2.37\\
10 & 0.76\\
20 & 0.20\\
40 & 0.05
\end{tabular}
\end{center}
For $p_1=p_2=1/2$ and $s_2-s_1=1$, equation (\ref{deg}) gives 0.82\% at 10 and 0.05\% at 40, so the leading term is already useful at the first of these. In a real layer screening also changes with electron density; the table leaves this out. The lower rows are model values for the exponents 0 and 1, not operating points. At 316 K and $m=0.2$, a chemical potential of $10\,kT$ in one spin-degenerate subband means $2.3\times10^{13}$ electrons per cm$^2$, about the breakdown limit of a SiO$_2$ gate. Reaching the same degeneracy by cooling makes the phonon energies, up to $2k_F$ times the sound speed, comparable with $kT$, and the constant $\tau_{\rm ph}$ no longer holds.

\section{A three-dimensional pair with a larger error}

In three dimensions the angular average of $v_x^2$ is $2E/3m$ and the density of states varies as $\sqrt E$. The steps leading to (\ref{mu}) then give the dilute weight $x^{3/2}e^{-x}/\Gamma(5/2)$. Consider $\tau_1\propto x^{-1/2}$, as for acoustic phonons, whose rate follows the density of states, and $\tau_2\propto x^{3/2}$, as for ionized impurities when a slowly varying logarithm is held constant. The averages are $\langle x^{-1/2}\rangle=\Gamma(2)/\Gamma(5/2)$ and $\langle x^{3/2}\rangle=\Gamma(4)/\Gamma(5/2)$, which differ by a factor 6. Giving both mechanisms the same mean time $\bar\tau$ requires
\begin{equation}
\tau_1=\bar\tau\,\Gamma(\tfrac52)\,x^{-1/2},\qquad \tau_2=\bar\tau\,\Gamma(\tfrac52)\,\frac{x^{3/2}}6 .
\end{equation}
Adding the rates gives $1/\tau=(x^2+6)/[\bar\tau\,\Gamma(\tfrac52)\,x^{3/2}]$, and
\begin{equation}
\frac{\langle\tau\rangle}{\bar\tau}=\int_0^\infty\frac{x^3e^{-x}}{x^2+6}\,dx=0.352 .
\end{equation}
The rule predicts 0.5, an overestimate of 42\% of the true value. The earlier two-dimensional pair, at equal separate mobilities, gave 12.3\%. The increase comes from the exponents, which now differ by 2 instead of 1, and not from the dimension: with the earlier exponents, 0 and 1, the three-dimensional weight gives only 9.9\%.

\section{Conditions}

The inequality compares the true average with the rule for the same set of functions $\tau_i(E)$. If the separate mobilities come from different samples or densities, screening may have changed the $\tau_i$ between measurements, and the sign of the discrepancy is then not fixed by (\ref{deficit}). The proof also assumes that a relaxation time exists at each energy. In an anisotropic band the relaxation generally depends on direction as well, and the rule can then fail even when a single energy carries all the weight. Inelastic scattering couples different energies, and scattering between subbands couples their distributions. In those cases the Boltzmann equation has to be solved for the coupled problem, and the proof given here does not apply as it stands. Most of the values quoted above can be compared with the numerical output that follows.

\section*{Numbers as computed}
\begin{verbatim}
effective mass: 0.2 electron masses
mean dielectric constant: 8.0
kT: 0.0010 hartree = 315.8 K
phonon relaxation time: 4000 a.u.
charge density: 3.0e-06 bohr^-2 = 1.071e+11 cm^-2
Coulomb time at E = kT: 2161.5 a.u.
mean Coulomb time: 4323.0 a.u.
parameter a: 1.8506
mobility unit: 1 a.u. = 0.04254 cm^2/(V s)
phonon mobility: 20000.0 a.u. = 850.9 cm^2/(V s)
Coulomb mobility: 21615.2 a.u. = 919.6 cm^2/(V s)
true combined mobility: 9246.9 a.u. = 393.4 cm^2/(V s)
Matthiessen mobility: 10388.1 a.u. = 442.0 cm^2/(V s)
apparent Coulomb mobility: 17198.5 a.u. = 731.7 cm^2/(V s)
deficit from squares: 1141.2 a.u.
Matthiessen overestimate: 12.34 %
apparent Coulomb mobility error: -20.43 %
kinetic-equation combined mobility: 9265.2 a.u.
kinetic-equation Matthiessen mobility: 10409.0 a.u.
angles in kinetic equation: 240
constant Coulomb share implied by rule: 0.4806
E/kT=0.5: Coulomb time 1080.8 a.u., total time 850.9 a.u., Coulomb share 0.7873
E/kT=2.0: Coulomb time 4323.0 a.u., total time 2077.6 a.u., Coulomb share 0.4806
E/kT=6.0: Coulomb time 12969.1 a.u., total time 3057.1 a.u., Coulomb share 0.2357
largest 2D nondegenerate overestimate: 12.38 % at a = 1.64
equal separate mobilities, overestimate by the rule:
2D nondegenerate limit: 12.28 %
2D, chemical potential/kT = -5: 12.251 %
2D, chemical potential/kT = 0: 9.607 %
2D, chemical potential/kT = 5: 2.366 %
2D, chemical potential/kT = 10: 0.758 %
2D, chemical potential/kT = 20: 0.202 %
2D, chemical potential/kT = 40: 0.051 %
3D nondegenerate, powers -1/2 and 3/2: 41.89 %
3D true mobility / either separate mobility: 0.3524
\end{verbatim}
